# Heavy- and light-hole masses of GaAs along [001], [111] and [110]

## Question

I have an exercise on the valence band of a cubic semiconductor with given model Luttinger parameters $\gamma_1=6.98$, $\gamma_2=2.06$, $\gamma_3=2.93$. I have to find the heavy- and light-hole masses along three directions. For two of them I was given the rules

$$
[001]:\ \frac{m_0}{m}=\gamma_1\mp2\gamma_2,\qquad
[111]:\ \frac{m_0}{m}=\gamma_1\mp2\gamma_3 ,
$$

with the upper sign for the heavy hole. I can put numbers into these, but I don't see why each direction involves just one of $\gamma_2$ and $\gamma_3$.

For [110] I have no rule. I took the angular momentum axis along $\mathbf k$, called the states with projection $\pm3/2$ heavy holes, and read off their diagonal element of the Hamiltonian. That gave $m_0/m=1.555$. But the matrix also had off-diagonal elements, which I ignored. Is that allowed? If not, what is the right mass?

## Answer

Your choice of axis is good, but the off-diagonal elements must be kept along [110]. They vanish along [001] and [111], which is why the rules there are so short. All three cases follow from one Hamiltonian.

### The Hamiltonian and what "mass" means

At the top of the valence band there are four degenerate states, which behave as an angular momentum $J=3/2$. I measure the hole energy $E$ downwards from the band edge, so that it is positive. For a wave vector $\mathbf k=k\mathbf n$, with $\mathbf n$ a unit vector, the mass along that direction is defined by

$$
E=\frac{\hbar^2k^2}{2m}.
$$

It describes how the energy grows along the ray. It is not the curvature across the ray, which also depends on how $m$ changes with direction.

The Luttinger Hamiltonian for holes is $H=(\hbar^2k^2/2m_0)\,h$, with the dimensionless $4\times4$ matrix

$$
h=\gamma_1+\tfrac52\gamma_2-2\gamma_2\sum_i n_i^2J_i^2-4\gamma_3\sum_{i<j}n_in_j\{J_i,J_j\}.
$$

Here $J_i$ is in units of $\hbar$, the indices run over the cubic axes $x,y,z$, and $\{A,B\}=\tfrac12(AB+BA)$. Comparing $H$ with the definition of the mass shows that **the eigenvalues of $h$ are the values of $m_0/m$**.

This model assumes no strain and no magnetic field. It leaves out terms linear in $k$, which a crystal without an inversion centre may have, and it treats the split-off band as far away. I return to that last assumption at the end.

It helps to see first what happens if $\gamma_3=\gamma_2$. The projection of $\mathbf J$ on the direction of motion is $J_n=\mathbf n\cdot\mathbf J$, and its square is

$$
J_n^2=\sum_i n_i^2J_i^2+2\sum_{i<j}n_in_j\{J_i,J_j\}.
$$

With equal parameters, the last two terms of $h$ combine into $-2\gamma_2J_n^2$. Then $h=\gamma_1+\tfrac52\gamma_2-2\gamma_2J_n^2$ for every $\mathbf n$, and the masses do not depend on direction. The difference $\gamma_3-\gamma_2$ is what makes the bands anisotropic, or "warped".

### Along [001]

Here $n_z=1$ and the other components vanish. All products $n_in_j$ with $i\neq j$ are zero, so $\gamma_3$ drops out:

$$
h=\gamma_1+\tfrac52\gamma_2-2\gamma_2J_z^2 .
$$

The states with $J_z=\pm\tfrac32$ have $J_z^2=\tfrac94$, and those with $J_z=\pm\tfrac12$ have $J_z^2=\tfrac14$. Therefore

$$
\frac{m_0}{m_{\rm hh}}=\gamma_1+\left(\tfrac52-\tfrac92\right)\gamma_2=\gamma_1-2\gamma_2,
$$

$$
\frac{m_0}{m_{\rm lh}}=\gamma_1+\left(\tfrac52-\tfrac12\right)\gamma_2=\gamma_1+2\gamma_2 .
$$

With your numbers, $2\gamma_2=4.12$, so

$$
\frac{m_{\rm hh}}{m_0}=\frac1{6.98-4.12}=\frac1{2.86}=0.350,\qquad
\frac{m_{\rm lh}}{m_0}=\frac1{11.10}=0.0901 .
$$

### Along [111]

Now $n_i^2=\tfrac13$ and $n_in_j=\tfrac13$. The $\gamma_2$ sum contains $J_x^2+J_y^2+J_z^2=J(J+1)=\tfrac{15}4$, which is just a number:

$$
-2\gamma_2\cdot\tfrac13\cdot\tfrac{15}4=-\tfrac52\gamma_2 .
$$

This cancels the $+\tfrac52\gamma_2$ in $h$, so this time $\gamma_2$ drops out. For the $\gamma_3$ sum, the expression for $J_n^2$ above gives

$$
J_n^2=\tfrac13\left(\tfrac{15}4+2\sum_{i<j}\{J_i,J_j\}\right)
\quad\Rightarrow\quad
\sum_{i<j}\{J_i,J_j\}=\tfrac12\left(3J_n^2-\tfrac{15}4\right).
$$

Multiplying by $-\tfrac43\gamma_3$ and adding $\gamma_1$ leads to

$$
h=\gamma_1+\tfrac52\gamma_3-2\gamma_3J_n^2 .
$$

This is the [001] result with $\gamma_2$ replaced by $\gamma_3$, and the axis turned to [111]. Hence $m_0/m=\gamma_1\mp2\gamma_3$. With $2\gamma_3=5.86$,

$$
\frac{m_{\rm hh}}{m_0}=\frac1{6.98-5.86}=\frac1{1.12}=0.893,\qquad
\frac{m_{\rm lh}}{m_0}=\frac1{12.84}=0.0779 .
$$

The heavy mass is the inverse of a small difference, so it is sensitive to the input. If $\gamma_3$ is known only to its last quoted digit, it may lie between 2.925 and 2.935. The mass then lies between 0.885 and 0.901 $m_0$, so it is uncertain by about one unit in the second digit. If all three parameters carry the same rounding, the heavy masses lie in the ranges 0.881 to 0.905 $m_0$ along [111], 0.659 to 0.672 $m_0$ along [110] (derived below) and 0.348 to 0.351 $m_0$ along [001]. Third digits are meaningful only if the parameters are taken as exact.

### Along [110]: the matrix

Here $n_x^2=n_y^2=n_xn_y=\tfrac12$ and $n_z=0$, so

$$
h=\gamma_1+\tfrac52\gamma_2-\gamma_2(J_x^2+J_y^2)-2\gamma_3\{J_x,J_y\}.
$$

Use the component along $\mathbf k$ and one perpendicular to it:

$$
J_n=\frac{J_x+J_y}{\sqrt2},\qquad J_t=\frac{J_x-J_y}{\sqrt2}.
$$

Their squares are $\tfrac12(J_x^2+J_y^2)\pm\{J_x,J_y\}$, with the plus sign for $J_n^2$. Adding and subtracting them gives

$$
J_x^2+J_y^2=J_n^2+J_t^2,\qquad 2\{J_x,J_y\}=J_n^2-J_t^2 ,
$$

and therefore

$$
h=\gamma_1+\tfrac52\gamma_2-(\gamma_2+\gamma_3)J_n^2+(\gamma_3-\gamma_2)J_t^2 .
$$

The last term is the source of your off-diagonal elements. To find them, let $|M\rangle$ be the states with $J_n=M$, and let $J_\pm$ be the operators that raise and lower $M$ by one. With $J_t$ as the first transverse component, $J_t=\tfrac12(J_++J_-)$. The two transverse components squared add up to $\tfrac{15}4-J_n^2$, and $J_+J_-+J_-J_+$ is twice that sum. So

$$
J_t^2=\tfrac12\left(\tfrac{15}4-J_n^2\right)+\tfrac14\left(J_+^2+J_-^2\right).
$$

The first part is diagonal. It equals $\tfrac34$ for $M=\pm\tfrac32$ and $\tfrac74$ for $M=\pm\tfrac12$. The diagonal elements of $h$ are then

$$
M=\pm\tfrac32:\quad \gamma_1+\tfrac52\gamma_2-\tfrac94(\gamma_2+\gamma_3)+\tfrac34(\gamma_3-\gamma_2)=\gamma_1-d,
$$

$$
M=\pm\tfrac12:\quad \gamma_1+\tfrac52\gamma_2-\tfrac14(\gamma_2+\gamma_3)+\tfrac74(\gamma_3-\gamma_2)=\gamma_1+d,
$$

with $d=\tfrac12(\gamma_2+3\gamma_3)$. The first of these is the element you read off.

The second part of $J_t^2$ changes $M$ by two. From $J_+|M\rangle=\sqrt{\tfrac{15}4-M(M+1)}\,|M+1\rangle$,

$$
J_+|-\tfrac12\rangle=2\,|\tfrac12\rangle,\qquad J_+|\tfrac12\rangle=\sqrt3\,|\tfrac32\rangle ,
$$

so $\langle\tfrac32|J_t^2|-\tfrac12\rangle=\tfrac14\cdot2\sqrt3=\tfrac{\sqrt3}2$. The element between $\tfrac12$ and $-\tfrac32$ has the same value, because the same two factors occur in the other order. The matrix thus splits into two $2\times2$ blocks, $(\tfrac32,-\tfrac12)$ and $(-\tfrac32,\tfrac12)$, each equal to

$$
\begin{pmatrix}\gamma_1-d & c\\ c&\gamma_1+d\end{pmatrix},\qquad
c=\tfrac{\sqrt3}2(\gamma_3-\gamma_2).
$$

### Along [110]: the masses

An eigenvalue $\lambda$ of the block satisfies $(\gamma_1-d-\lambda)(\gamma_1+d-\lambda)-c^2=0$, that is, $(\lambda-\gamma_1)^2=d^2+c^2$. The sum simplifies because the mixed products cancel:

$$
d^2+c^2=\tfrac14(\gamma_2^2+6\gamma_2\gamma_3+9\gamma_3^2)+\tfrac34(\gamma_3^2-2\gamma_2\gamma_3+\gamma_2^2)=\gamma_2^2+3\gamma_3^2 .
$$

The missing rule is

$$
[110]:\qquad \frac{m_0}{m}=\gamma_1\mp\sqrt{\gamma_2^2+3\gamma_3^2}.
$$

For your parameters the root is $\sqrt{4.2436+25.7547}=5.477$, and

$$
\frac{m_{\rm hh}}{m_0}=\frac1{6.98-5.477}=\frac1{1.503}=0.665,\qquad
\frac{m_{\rm lh}}{m_0}=\frac1{12.457}=0.0803 .
$$

The results for the three directions are:

| Direction | $m_{\rm hh}$ ($m_0$) | $m_{\rm hh}$ ($10^{-31}$ kg) | $m_{\rm lh}$ ($m_0$) | $m_{\rm lh}$ ($10^{-31}$ kg) |
|---|---|---|---|---|
| [001] | 0.350 | 3.19 | 0.0901 | 0.82 |
| [110] | 0.665 | 6.06 | 0.0803 | 0.73 |
| [111] | 0.89 | 8.1 | 0.0779 | 0.71 |

The order follows from $\gamma_3>\gamma_2>0$, which implies $2\gamma_2<\sqrt{\gamma_2^2+3\gamma_3^2}<2\gamma_3$. A larger splitting makes the heavy hole heavier and the light hole lighter. In each row the two inverse masses must add up to $2\gamma_1/m_0$, a quick check on arithmetic: for [110], $1.503+12.457=13.96=2\times6.98$.

### How wrong was the diagonal element?

In your calculation $d=5.425$ took the place of $5.477$. It gives masses of 0.643 and 0.0806 $m_0$. Relative to the full four-band values, the heavy mass is 3.3 % too small and the light mass 0.4 % too large. Both inverse masses are off by the same 0.052, but that is a larger fraction of 1.503 than of 12.457.

The error is this small because the coupling, $c=0.753$, is small compared with the separation $2d=10.85$ of the diagonal elements. For $c\ll d$,

$$
\sqrt{d^2+c^2}-d\approx\frac{c^2}{2d}=\frac{0.753^2}{10.85}\approx0.052 ,
$$

so the error is of second order in $\gamma_3-\gamma_2$. It vanishes when $\gamma_3=\gamma_2$, where the isotropic result returns.

The heavy-hole state itself is also slightly mixed. Write it as $\cos\theta\,|\tfrac32\rangle-\sin\theta\,|-\tfrac12\rangle$. Its expectation value of $h$ is $\gamma_1-d\cos2\theta-c\sin2\theta$, which is lowest when $\tan2\theta=c/d$. Then $\cos2\theta=d/\sqrt{d^2+c^2}$, and the weight of the $-\tfrac12$ state is

$$
\sin^2\theta=\tfrac12\left(1-\frac{5.425}{5.477}\right)\approx0.005 .
$$

Along [110], "heavy hole" is therefore the name of the band with the larger mass, and not of a pure $\pm\tfrac32$ state.

### Why [110] is different

The reason is symmetry. A rotation by $2\pi/p$ about $\mathbf n$ that maps the cubic axes onto themselves leaves $h$ unchanged, while $|M\rangle$ acquires the phase $e^{-2\pi iM/p}$. An element between $M$ and $M'$ can survive only if $M-M'$ is a multiple of $p$.

- The [001] axis is fourfold. Within $J=\tfrac32$ the largest difference is 3, so nothing mixes.
- The [111] axis is threefold. Heavy states cannot mix with $\pm\tfrac12$ states, whose $M$ differs by 1 or 2. The rotation rule alone would allow $\tfrac32$ to mix with $-\tfrac32$, but $h$ contains only $J_n^2$ there, so this element is zero as well.
- The [110] axis is only twofold, and $\tfrac32$ may mix with $-\tfrac12$.

### How far the parabolas can be trusted

The split-off band lies an energy $\Delta$ below the band edge. Its coupling to the four upper states grows as $k^2$, so by second-order perturbation theory it shifts their energies by an amount of order $k^4/\Delta$. The masses at $k\to0$ are not affected, but the parabolas fail gradually as $k$ grows.

To see the size of this, I compared them with a six-band model built from $p$ orbitals with spin, using the same $\gamma$ values and a chosen $\Delta=0.34$ eV. At very small $k$ it reproduces all six masses, which is an independent test of the formulas. At $k=0.1\ \mathrm{nm^{-1}}$ the hole energies in meV are:

| Band | Parabola | Six-band |
|---|---|---|
| [001] light | 4.229 | 4.215 |
| [110] light | 4.746 | 4.721 |
| [111] light | 4.892 | 4.863 |
| [110] heavy | 0.573 | 0.572 |

The light-hole energies fall below the parabolas by 0.3 to 0.6 % of the parabolic value. The sign is that of level repulsion: the split-off band has the higher hole energy and pushes the others down. Since the shift grows as $k^4$ and the energy as $k^2$, the relative error is about four times larger at twice the wave number.

The heavy holes along [001] and [111] show no shift in the numerical output. The symmetry rule explains this too: the split-off states have $M=\pm\tfrac12$, and along these axes a $\pm\tfrac32$ state cannot couple to them. Along [110] it can, and the heavy hole is shifted slightly.

This comparison measures only the neglect of the split-off band. The six-band model still has no explicit conduction band and no terms linear in $k$, and in a real crystal these omissions need not be smaller than the shifts in the table. The given parameters are close to those of GaAs. With a GaAs-like gap of 1.52 eV and Kane energy of 28.8 eV, an explicit conduction band increases the light-hole drop at $k=0.1\ \mathrm{nm^{-1}}$ from 0.3–0.6 % to about 0.6–0.8 %. Where a band acquires a term linear in $k$, that term outweighs the $k^2$ term sufficiently close to $k=0$, and a parabolic mass no longer describes that band there. Not every band acquires one: in a zinc-blende crystal the light hole along [111] has no linear term, so its energy still starts as $k^2$. The heavy hole along [111] does have one. The term $\tfrac{2}{\sqrt3}C\,[k_x\{J_x,J_y^2-J_z^2\}+\text{cyclic}]$ couples $\tfrac32$ to $-\tfrac32$ and splits the pair by $\pm\sqrt2\,Ck$. For $|C|\approx3.4$ meV Å, the size usually quoted for GaAs, this is $\pm0.05$ meV at $k=0.1\ \mathrm{nm^{-1}}$, about $\pm11$ % of the heavy-hole energy. Along [110] the heavy pair splits by about $\pm8$ %. In such a crystal the heavy masses above describe the mean of the split pair at this wave number.

## Numbers as computed

```
gamma1, gamma2, gamma3 = 6.98, 2.06, 2.93
free-electron mass = 9.1094e-31 kg
[001] half splitting = 4.1200
[001] heavy: m0/m = 2.8600, m = 0.3497 m0 = 3.185e-31 kg
[001] light: m0/m = 11.1000, m = 0.0901 m0 = 8.207e-32 kg
[001] sum of inverse masses = 13.9600
[111] half splitting = 5.8600
[111] heavy: m0/m = 1.1200, m = 0.8929 m0 = 8.133e-31 kg
[111] light: m0/m = 12.8400, m = 0.0779 m0 = 7.095e-32 kg
[111] sum of inverse masses = 13.9600
[110] half splitting = 5.4771
[110] heavy: m0/m = 1.5029, m = 0.6654 m0 = 6.061e-31 kg
[110] light: m0/m = 12.4571, m = 0.0803 m0 = 7.313e-32 kg
[110] sum of inverse masses = 13.9600
[001] largest mixing element = 0.0000
[111] largest mixing element = 0.0000
[110] largest mixing element = 0.7534
[110] diagonal elements = 1.5550, 12.4050
[110] coupling = 0.7534
[110] heavy, diagonal only: m = 0.6431 m0, error = -3.35 %
[110] light, diagonal only: m = 0.0806 m0, error = +0.42 %
[111] heavy, gamma3 = 2.925: m = 0.8850 m0
[111] heavy, gamma3 = 2.935: m = 0.9009 m0
split-off energy = 0.34 eV
k = 0.1 nm^-1, hbar^2 k^2/(2 m0) = 0.3810 meV
[001] heavy: parabola 1.0897 meV, six-band 1.0897 meV
[001] light: parabola 4.2291 meV, six-band 4.2145 meV
[111] heavy: parabola 0.4267 meV, six-band 0.4267 meV
[111] light: parabola 4.8920 meV, six-band 4.8625 meV
[110] heavy: parabola 0.5726 meV, six-band 0.5715 meV
[110] light: parabola 4.7461 meV, six-band 4.7214 meV
```
